# Spin-orbit splitting of the Cu2O valence edge from t2g orbitals

The upper valence states of Cu$_2$O, a p-type oxide, have a large Cu 3d part. Without spin, the edge at the zone centre is a triplet of symmetry T$_{2g}$, the symmetry of the orbitals $yz$, $zx$, $xy$. With spin there are six states, which spin-orbit coupling separates. This problem finds the order and distance of the resulting levels, and the conditions on the crystal wavefunction under which the result holds.

On one Cu atom the coupling is $V=\zeta_d\,\mathbf L\cdot\mathbf S$, with $\mathbf L$ and $\mathbf S$ in units of $\hbar$ and $\zeta_d>0$. Energies are electron energies, measured from the triplet without spin-orbit coupling. The axes $x,y,z$ are the cubic axes of the crystal. The d orbitals, with a common radial factor $N$, are

$$T_x=N\,yz,\quad T_y=N\,zx,\quad T_z=N\,xy,\quad u=\tfrac N2(x^2-y^2),\quad e_z=\tfrac{N}{2\sqrt3}(3z^2-r^2).$$

The first three are the t$_{2g}$ orbitals and the last two the e$_g$ orbitals. All five have the same norm.

## (a) Project the orbital angular momentum

**Find the matrix of $\mathbf L$ within $T_x,T_y,T_z$ and compare it with that of p orbitals.**

The operator $L_z=-i(x\partial_y-y\partial_x)$ does not act on the radial factor. Differentiation gives

$$L_zT_x=-iN\,xz=-iT_y,\qquad L_zT_y=-iN(-yz)=iT_x,$$
$$L_zT_z=-iN(x^2-y^2)=-2i\,u .$$

The last result lies outside t$_{2g}$ and is removed by the projector $P$ onto $T_x,T_y,T_z$. The remaining elements are $\langle T_x|L_z|T_y\rangle=i$ and its conjugate.

For p orbitals, written $x,y,z$, the same operator gives $l_z\,x=iy$ and $l_z\,y=-ix$, so $\langle x|l_z|y\rangle=-i$. The two matrices differ by a sign. The cyclic change $x\to y\to z\to x$ carries this over to the other components, hence

$$P\mathbf LP=-\mathbf l,$$

where $\mathbf l$ is an ordinary angular momentum with $l=1$, acting on $T_x,T_y,T_z$ as if they were $x,y,z$. The crystal field has removed part of the d-shell angular momentum, and what is left has the reversed sign.

## (b) Find the spin-orbit levels

**Diagonalize the projected coupling. Does either level mix with e$_g$?**

From (a), $PVP=-\zeta_d\,\mathbf l\cdot\mathbf S$. Define $\mathbf j=\mathbf l+\mathbf S$. Squaring it gives $\mathbf j^2=\mathbf l^2+\mathbf S^2+2\,\mathbf l\cdot\mathbf S$, so

$$\mathbf l\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right]=\begin{cases}+\tfrac12,& j=\tfrac32\ \text{(four states)}\\[2pt]-1,& j=\tfrac12\ \text{(two states).}\end{cases}$$

Multiplication by $-\zeta_d$ gives

$$E_{\rm quartet}=-\tfrac12\zeta_d,\qquad E_{\rm doublet}=+\zeta_d,\qquad \Delta\equiv E_{\rm doublet}-E_{\rm quartet}=\tfrac32\zeta_d .$$

The doublet, $\Gamma_7^+$, lies above the quartet, $\Gamma_8^+$. The sum $4(-\tfrac12)+2(1)$ vanishes, as it must for a coupling without trace. In a p shell with positive coupling constant the order is reversed.

To see whether the doublet mixes with e$_g$, write it explicitly. With Pauli matrices $\sigma_k=2S_k$ and any spinor $\eta$,

$$|D\rangle=\frac1{\sqrt3}\sum_m T_m\,\sigma_m\eta .$$

Within t$_{2g}$, part (a) reads $L_kT_m=-i\sum_n\epsilon_{kmn}T_n$ for $k\neq m$. Using $\sum_{km}\epsilon_{kmn}\sigma_k\sigma_m=2i\sigma_n$, these terms of $\mathbf L\cdot\mathbf S|D\rangle$ become

$$\frac1{2\sqrt3}\sum_n(-i)(2i)\,T_n\sigma_n\eta=|D\rangle ,$$

which confirms the eigenvalue $+1$. The terms with $k=m$ lead into e$_g$. Since $\sigma_k^2=1$, they add up to

$$\frac{-iN}{2\sqrt3}\left[(y^2-z^2)+(z^2-x^2)+(x^2-y^2)\right]\eta=0 .$$

The doublet is therefore an eigenstate of $\mathbf L\cdot\mathbf S$ in the whole d shell, with eigenvalue 1. In that shell $\mathbf L\cdot\mathbf S=\tfrac12[J(J+1)-6-\tfrac34]$ equals 1 for $J=\tfrac52$ and $-\tfrac32$ for $J=\tfrac32$. The doublet is thus purely $J=\tfrac52$. The quartet does mix with e$_g$, as part (f) shows.

## (c) Carry the result to the crystal

**The primitive cell holds four Cu atoms. Let the edge triplet consist of the same t$_{2g}$ orbital, in phase, on each of them. What is its splitting?**

Take atomic orbitals as orthonormal and keep only spin-orbit terms within one atom. The normalized states at the zone centre are

$$A_k=\tfrac12\sum_{i=1}^4T_k^{(i)} .$$

Because $\mathbf L$ does not connect different atoms,

$$\langle A_k|\mathbf L|A_m\rangle=\tfrac14\sum_{i=1}^4\langle T_k^{(i)}|\mathbf L|T_m^{(i)}\rangle=\langle T_k|\mathbf L|T_m\rangle .$$

Four equal contributions of weight $\tfrac14$ restore the one-atom matrix, and again $\Delta=\tfrac32\zeta_d$. This is a first-order result. It requires $\zeta_d$ to be small compared with the distance from the triplet to other levels with which it can mix.

The assumption about phases and orbitals is a real one. Each Cu atom sits between two O atoms on a body diagonal of the cube, so its surroundings are trigonal. Cubic symmetry belongs to the cell as a whole, and the label T$_{2g}$ alone does not make the edge equal to $A_k$.

## (d) Allow the general T$_{2g}$ edge

**Construct the other T$_{2g}$ triplets and find the splitting of their mixture.**

Let the four O–Cu–O axes point along

$$(1,1,1),\quad(1,-1,-1),\quad(-1,1,-1),\quad(-1,-1,1),$$

and let $\chi_k(i)=\pm1$ be component $k$ of axis $i$. These sign patterns satisfy

$$\sum_i\chi_k(i)=0,\qquad \tfrac14\sum_i\chi_k(i)\chi_l(i)=\delta_{kl},\qquad \chi_x=\chi_y\chi_z\ \text{and cyclic.}$$

The last relation shows that the patterns transform like $yz,zx,xy$, that is, as T$_{2g}$. The fourth independent pattern is uniform and invariant.

A cell state is a pattern times an orbital. The products behave as follows:

- The uniform pattern with t$_{2g}$ gives one T$_{2g}$ triplet, $A_k$. With e$_g$ it gives none.
- The three patterns with t$_{2g}$ give A$_{1g}$+E$_g$+T$_{1g}$+T$_{2g}$, which contains one.
- The three patterns with e$_g$ give T$_{1g}$+T$_{2g}$, which also contains one.

With $k,l,m$ all different, the two new triplets are

$$B_k=\tfrac12\sum_i\frac{\chi_l(i)T_m^{(i)}+\chi_m(i)T_l^{(i)}}{\sqrt2},\qquad C_k=\tfrac12\sum_i\chi_k(i)\,e_k^{(i)} .$$

Here $e_k$ is the orbital of type $3k^2-r^2$, so that

$$e_x=-\tfrac12e_z+\tfrac{\sqrt3}2u,\qquad e_y=-\tfrac12e_z-\tfrac{\sqrt3}2u .$$

The two O atoms of the cell supply one more triplet, $P_k=(p_k^{(1)}-p_k^{(2)})/\sqrt2$. Inversion about a Cu atom exchanges the two O atoms and reverses each p orbital, so this antiphase combination is even.

Write the edge as $\Psi_k=aA_k+bB_k+cC_k+pP_k$ with real amplitudes. In a basis of Cu 3d, 4s, 4p and O 2s, 2p orbitals, any remaining weight lies in Cu 4s orbitals, which have no orbital angular momentum. Cu 4p orbitals are odd under inversion about their own atom and cannot enter.

The product T$_{2g}\otimes$T$_{2g}$ contains the symmetry T$_{1g}$ of $\mathbf L$ once. The projected d-shell operator must therefore be a multiple of $\mathbf l$, written $-\kappa\,\mathbf l$, and one matrix element fixes $\kappa$:

$$\langle\Psi_x|L_z|\Psi_y\rangle_d=i\kappa .$$

Its terms survive only where the sign patterns match:

- $A$ with $A$ gives $ia^2$. $A$ with $B$ or $C$ gives zero, because the patterns sum to zero.
- $B_x$ contains $\chi_zT_y$ and $B_y$ contains $\chi_zT_x$, each with factor $1/\sqrt2$. They give $\tfrac12b^2\langle T_y|L_z|T_x\rangle=-\tfrac i2b^2$.
- $C_x$ with $C_y$ gives zero, since $\chi_x$ and $\chi_y$ are orthogonal.
- For $B_x$ with $C_y$, part (a) gives $\langle T_z|L_z|u\rangle=2i$, and $L_ze_z=0$. The term is $\frac{bc}{\sqrt2}\left(-\frac{\sqrt3}2\right)(2i)=-i\sqrt{\tfrac32}\,bc$.
- $C_x$ with $B_y$ gives $\frac{bc}{\sqrt2}\,\frac{\sqrt3}2(-2i)=-i\sqrt{\tfrac32}\,bc$.

The sum is

$$\kappa=a^2-\tfrac12b^2-\sqrt6\,bc .$$

The oxygen part has the ordinary element $\langle P_x|l_z|P_y\rangle=-i$. With coupling constant $\zeta_p$ and weight $w_p=p^2$, it adds $+w_p\zeta_p\,\mathbf l\cdot\mathbf S$. The whole projected coupling is $-(\kappa\zeta_d-w_p\zeta_p)\,\mathbf l\cdot\mathbf S$, and the steps of part (b) give

$$\boxed{\Delta=\tfrac32\left(\kappa\,\zeta_d-w_p\,\zeta_p\right)}$$

The value $\tfrac32\zeta_d$ is the case $\kappa=1$, $w_p=0$. For a fixed mixture of d triplets with positive $\kappa$, oxygen reduces $\Delta$ in two ways: it takes weight from the d shell, and its own coupling favours the opposite order.

This formula was tested on a random Hamiltonian for the 26 Cu d and O p orbitals with the full symmetry of the cell. Weak spin-orbit coupling with $\zeta_p=0.7\,\zeta_d$ was added and all states were diagonalized. For the four T$_{2g}$ triplets, the initial slope of $\Delta$ against $\zeta_d$ agreed with the formula to within $4\times10^{-9}$ in absolute value.

## (e) Bound the splitting and read it along the bonds

**Between which limits can $\kappa$ lie? What happens if the edge consists only of d orbitals of type $z^2$ about each bond axis?**

The amplitude $a$ stands alone in the quadratic form, with coefficient 1. The $b,c$ part has the matrix

$$\begin{pmatrix}-\tfrac12&-\sqrt{3/2}\\-\sqrt{3/2}&0\end{pmatrix},\qquad \lambda^2+\tfrac12\lambda-\tfrac32=0,\qquad \lambda=1\ \text{or}\ -\tfrac32 .$$

For total d weight $w_d=a^2+b^2+c^2$ it follows that

$$-\tfrac32w_d\le\kappa\le w_d .$$

Thus $\tfrac32\zeta_d$ is the largest first-order value of $\Delta$ for positive coupling constants. The limits have a simple origin. The d contribution to the doublet energy is $\kappa\zeta_d$, so $\kappa$ is the expectation value of $\mathbf L\cdot\mathbf S$ in the doublet:

$$\kappa=w_{5/2}-\tfrac32w_{3/2},$$

where the two weights belong to $J=\tfrac52$ and $J=\tfrac32$. A negative $\kappa$ would put the quartet on top.

Now take the $z^2$ orbital about axis $i$. With $\mathbf n_i=(\chi_x,\chi_y,\chi_z)/\sqrt3$,

$$3(\mathbf n_i\cdot\mathbf r)^2-r^2=2(\chi_x\,yz+\chi_y\,zx+\chi_z\,xy),$$

so the normalized orbital is $(\chi_xT_x+\chi_yT_y+\chi_zT_z)/\sqrt3$. Multiply it by the pattern $\chi_x$ and sum over the atoms. The products $\chi_x\chi_y=\chi_z$ and $\chi_x\chi_z=\chi_y$ give

$$Z_x=\frac1{\sqrt3}\left(A_x+\sqrt2\,B_x\right),\qquad \kappa=\tfrac13-\tfrac12\cdot\tfrac23=0 .$$

Such an edge has no first-order d-shell splitting. The reason is visible on a single atom: one real orbital carries no angular momentum.

Let $|m|$ be the angular momentum about the bond axis. Numerically, triplets made only of orbitals with $|m|=0,1,2$ have $\kappa=0,-\tfrac12,1$. The in-phase triplet $A_k$ contains them with weights 0.333, 0.222 and 0.444. The separate parts give only $-\tfrac12(0.222)+0.444=0.333$. The remaining 0.667 comes from cross terms between different $|m|$, so the relative phases matter as well as the weights.

## (f) Go beyond first order

**For the in-phase triplet, place the in-phase e$_g$ orbitals a distance $D$ below. How does the splitting change?**

By part (b) the doublet stays at $\zeta_d$. For the quartet, write $M=\mathbf L\cdot\mathbf S$. In the d shell its eigenvalues are $1$ and $-\tfrac32$, hence $(M-1)(M+\tfrac32)=0$, or

$$M^2=\tfrac32-\tfrac12M .$$

Let $|q\rangle$ be a normalized quartet state. Its t$_{2g}$ part of $M|q\rangle$ is $-\tfrac12|q\rangle$, so $M|q\rangle=-\tfrac12|q\rangle+g|e\rangle$ with $|e\rangle$ a normalized e$_g$ state and $g>0$. The squared length is

$$\langle q|M^2|q\rangle=\tfrac32+\tfrac14=\tfrac74=\tfrac14+g^2,\qquad g=\sqrt{\tfrac32}.$$

Apply $M$ once more and use the same identity:

$$g\,M|e\rangle=M^2|q\rangle+\tfrac12M|q\rangle=\tfrac32|q\rangle,\qquad M|e\rangle=g|q\rangle .$$

No further states enter. Each quartet state has the two-level matrix

$$\begin{pmatrix}-\tfrac12\zeta_d&\sqrt{3/2}\,\zeta_d\\ \sqrt{3/2}\,\zeta_d&-D\end{pmatrix},$$

with upper root

$$E_{\rm quartet}=-\tfrac12\left(D+\tfrac{\zeta_d}2\right)+\sqrt{\tfrac14\left(D-\tfrac{\zeta_d}2\right)^2+\tfrac32\zeta_d^2}.$$

For $\zeta_d\ll D$, expansion of the root gives

$$E_{\rm quartet}\simeq-\tfrac12\zeta_d+\frac{3\zeta_d^2}{2D},\qquad \Delta\simeq\tfrac32\zeta_d-\frac{3\zeta_d^2}{2D}.$$

The e$_g$ levels below push the quartet of the in-phase triplet up and leave its doublet alone, so the splitting shrinks. In the opposite limit, $D\to0$, the root becomes $-\tfrac14\zeta_d+\tfrac54\zeta_d=\zeta_d$. The quartet then joins the doublet to form the six states of the free-atom level $J=\tfrac52$, and $\Delta$ vanishes. The factor $\tfrac32$ thus needs a crystal splitting well above $\zeta_d$.

## (g) Put in numbers

**Use $\zeta_d=0.10$ eV, $\zeta_p=0.02$ eV and $D=1$ eV. Estimate the splitting, the size of three model corrections and the ratio of quartet to doublet holes at 300 K.**

These are round model parameters. The two coupling constants have the order of magnitude of values for the free ions, while $D$ is chosen to show the size of the effect and is not computed for Cu$_2$O. The first-order levels are $+0.100$ eV and $-0.050$ eV, so

$$\Delta=1.5\times0.10=0.150\ \text{eV},$$

or 1210 cm$^{-1}$. The corrections, each taken alone, are:

- **Mixing with e$_g$.** The root in (f) is $-0.525+\sqrt{0.475^2+0.015}=-0.0345$ eV. The splitting becomes 0.1345 eV, a change of $-0.0155$ eV. The second-order estimate is $-0.0150$ eV.
- **Oxygen weight of 10%.** With the rest in $A_k$, $\kappa=0.90$ and $\Delta=1.5(0.090-0.002)=0.132$ eV, a change of $-0.018$ eV.
- **A 2% weight of the least favourable d triplet.** This is the one with $\kappa=-\tfrac32$. Then $\kappa=0.98-0.03=0.95$, and the change is $-0.0075$ eV.

The two weights are chosen to show sizes and are not computed for the material. Together they give $\kappa=0.88-0.03=0.85$ and, to first order, $\Delta=1.5(0.085-0.002)=0.1245$ eV. A cell model that also places all other d and O p combinations at $-D$ gives 0.1125 eV when diagonalized. This is 25% below the ideal value, and the ratio $\Delta/\zeta_d$ has fallen from 1.5 to 1.125.

Holes occupy the highest electron states first, hence the doublet. For a low hole density (Boltzmann statistics), parabolic bands and equal masses, the ratio of quartet to doublet holes is the ratio of degeneracies times a Boltzmann factor:

$$\frac{n_{\rm quartet}}{n_{\rm doublet}}=\frac42\,e^{-\Delta/k_BT}.$$

With $k_BT=0.02585$ eV this is 0.006 for the ideal splitting and 0.026 for 0.1125 eV. If the quartet mass were three times larger, its density of states would grow by $3^{3/2}$, and the ratios would be 0.031 and 0.134. In this model most holes are in the doublet band at room temperature, but the quartet share is sensitive to both the splitting and the masses. The real bands are warped and far from parabolic at thermal wavevectors. Away from the zone centre the doublet band mixes with the quartet, so its holes are not pure $j=\tfrac12$ states even when the quartet bands are nearly empty.

In real Cu$_2$O the doublet is the upper level, and the measured splitting is roughly 0.13 eV. The ideal estimate is of the right size and somewhat high, but this agreement does not show that the real edge is close to the in-phase triplet. The triplet of $|m|=2$ orbitals in part (e) also has $\kappa=1$, with only 0.444 of its weight in $A_k$. The composition of the edge must come from a calculation of the bands. The closeness of 0.1345 eV to the measured value does not single out e$_g$ mixing as the cause, since an oxygen weight of 10% alone gives nearly the same value, 0.132 eV. The real edge need not be near the in-phase d triplet. A rough minimal-basis local-density estimate, whose weights depend on the basis, gives $A_k$, $B_k$, $C_k$ and $P_k$ comparable weights of 0.20 to 0.25, with $\kappa$ close to its upper limit $w_d$, and places the in-phase e$_g$ level about 2 eV below the edge. The other d levels are spread in energy rather than gathered at one distance $D$. For the weights chosen here, the cell model lowers the splitting by about 0.04 eV in all; it does not include the spread in energy of the other levels. In a thin film, strain or disorder can also lift the cubic symmetry on which the fourfold degeneracy rests; the present model does not size that effect.

## Numbers as computed

```
L.S levels in t2g (units of zeta): [-0.5 -0.5 -0.5 -0.5  1.   1. ]
kappa form, rows A B C:
[[ 1.       0.       0.     ]
 [ 0.      -0.5     -1.22474]
 [ 0.      -1.22474  0.     ]]
eigenvalues of kappa form: [-1.5  1.   1. ]
kappa for local |m| = 0, 1, 2: [-0.  -0.5  1. ]
in-phase t2g: weights of |m| = 0, 1, 2: [0.33333 0.22222 0.44444]
in-phase doublet: weight of j=5/2 = 1.000000
random cell: largest error of splitting/zeta_d = 3.9e-09
zeta_d = 0.100 eV, zeta_p = 0.020 eV
distance D to other levels = 1.00 eV
doublet energy, first order = 0.1000 eV
quartet energy, first order = -0.0500 eV
ideal splitting = 0.1500 eV = 1210 cm^-1
quartet energy with e_g mixing = -0.0345 eV
splitting with e_g mixing = 0.1345 eV
change by e_g mixing = -0.0155 eV
second-order estimate of that change = -0.0150 eV
oxygen weight = 0.10, least favourable d weight = 0.02
change by oxygen weight, first order = -0.0180 eV
change by unfavourable d weight, first order = -0.0075 eV
kappa with both weights = 0.8500
splitting with both weights, first order = 0.1245 eV
splitting with all three effects, cell model = 0.1125 eV
ratio of that splitting to zeta_d = 1.125
temperature = 300 K, kT = 0.02585 eV
holes quartet/doublet, ideal, equal masses = 0.00604
same, quartet mass 3 times larger = 0.03139
same, cell-model splitting, equal masses = 0.02580
same, cell-model splitting, mass 3 times larger = 0.13406
```
